# Zero-Phonon Weight of a Defect with Displaced Wells of Unequal Frequency: verification in Python

```python
# RESULT UNDER TEST: zero-phonon Franck-Condon weight of two displaced wells
#   W = 2 sqrt(wg we)/(wg+we) * exp(-wg we D^2/(hbar (wg+we)))
# wg, we: ground and excited angular frequencies; D: mass-weighted displacement.
# At D=0 the weight is sech(ln(we/wg)/2), below one for unequal frequencies.
# Internally hbar=1, energies are in meV, and the coordinate is
# q = Q/sqrt(K), with K = hbar^2/(amu Angstrom^2) expressed in meV.
# The ground minimum is at q=0 and the excited minimum at q=d.
import numpy as np
from math import comb
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import ive


def weight_formula(eg, ee, d):
    pref = 2*np.sqrt(eg*ee)/(eg + ee)
    return pref*np.exp(-eg*ee*d*d/(eg + ee))


def excited_in_ground_basis(eg, ee, d, size=120):
    """Diagonalize the excited well in ground-well number states."""
    a = np.diag(np.sqrt(np.arange(1, size + 2)), 1)
    x = (a + a.T)/np.sqrt(2*eg)
    p_squared = -(eg/2)*(a - a.T) @ (a - a.T)
    y = x - d*np.eye(size + 2)
    h = 0.5*p_squared + 0.5*ee**2*(y @ y)
    return eigh(h[:size, :size])


def many_mode_formula(A, B, d):
    total = A + B
    pref = 2**len(d)*np.sqrt(np.linalg.det(A)*np.linalg.det(B))
    expo = d @ A @ np.linalg.solve(total, B @ d)
    return pref/np.linalg.det(total)*np.exp(-expo)


# Round model inputs
Eg, Ee, DQ = 40.0, 35.0, 0.7
E_zpl = 1100.0
meV = 1e-3*const.e
K = const.hbar**2/(const.atomic_mass*const.angstrom**2)/meV
d = DQ/np.sqrt(K)
Sg, Se = Eg*d*d/2, Ee*d*d/2
delta = np.log(Ee/Eg)
W = weight_formula(Eg, Ee, d)
W0 = weight_formula(Eg, Ee, 0.0)

# Unit conversion checked through the classical relaxation energy in SI
omega_si = Eg*meV/const.hbar
DQ_si = DQ*np.sqrt(const.atomic_mass)*const.angstrom
relax_si = 0.5*omega_si**2*DQ_si**2/meV
assert abs(relax_si - Sg*Eg) < 1e-8

# Main formula against matrix diagonalization
max_error = 0.0
cases = [(Eg, Ee, d), (Eg, Ee, 0), (40, 40, d), (40, 80, 0.2),
         (40, 20, 0.3), (30, 90, 0.1), (40, 10, 0)]
for eg, ee, shift in cases:
    energy, vec = excited_in_ground_basis(eg, ee, shift)
    assert abs(energy[0] - ee/2) < 1e-7
    err = abs(vec[0, 0]**2 - weight_formula(eg, ee, shift))
    max_error = max(max_error, err)
assert max_error < 1e-9

# Where the missing weight goes at zero displacement
for eg, ee in [(Eg, Ee), (40, 80), (40, 20)]:
    p = excited_in_ground_basis(eg, ee, 0)[1][:, 0]**2
    r = 0.5*np.log(ee/eg)
    for n in range(8):
        even = np.tanh(r)**(2*n)*comb(2*n, n)/4**n/np.cosh(r)
        assert abs(p[2*n] - even) < 1e-10
    assert p[1::2].sum() < 1e-12
p_zero = excited_in_ground_basis(Eg, Ee, 0)[1][:, 0]**2

# Small-mismatch expansion against diagonalization
small = 0.1
p_small = excited_in_ground_basis(40, 40*np.exp(small), 0)[1][0, 0]**2
assert abs((1 - p_small) - (small**2/8 - 5*small**4/384)) < 1e-8

# Mean phonon number and separation of the two frequency effects
U = excited_in_ground_basis(Eg, Ee, d)[1]
p_emit = U[:, 0]**2
levels = np.arange(len(p_emit))
mean_n = levels @ p_emit
assert abs(mean_n - Sg - np.sinh(delta/2)**2) < 1e-8
log_w = -Sg*(1 + np.tanh(delta/2)) - np.log(np.cosh(delta/2))
assert abs(np.log(p_emit[0]) - log_w) < 1e-8
assert p_emit[0] > np.exp(-Sg)

# Coordinate-grid solution (sinc basis), also used for anharmonic wells
grid = np.linspace(-1.4, 1.8, 181)
step = grid[1] - grid[0]
diff = np.subtract.outer(np.arange(181), np.arange(181))
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2/3, 2.0*(-1.0)**np.abs(diff)/safe**2)
kin = kin/(2*step**2)


def grid_state(e, centre, cubic=0.0):
    """cubic = fractional force-constant change over a distance +d."""
    y = grid - centre
    v = 0.5*e**2*y**2*(1 + cubic*y/(3*d))
    val, vec = eigh(kin + np.diag(v), subset_by_index=[0, 0])
    return val[0], vec[:, 0]


zero_g, psi_g = grid_state(Eg, 0)
zero_e, psi_e = grid_state(Ee, d)
assert abs((psi_g @ psi_e)**2 - W) < 1e-8
zero_shift = zero_e - zero_g
assert abs(zero_shift - (Ee - Eg)/2) < 1e-6
width_g = np.sqrt(psi_g**2 @ grid**2)
width_e = np.sqrt(psi_e**2 @ (grid - d)**2)
W0_width = 2*width_g*width_e/(width_g**2 + width_e**2)
assert abs(W0_width - p_zero[0]) < 1e-8
centre = (psi_g*psi_e) @ grid/(psi_g @ psi_e)
assert abs(centre - Ee*d/(Eg + Ee)) < 1e-8

# Neglected effect: cubic anharmonicity, all sign combinations
cubic = 0.10
anh = [(grid_state(Eg, 0, s*cubic)[1]
        @ grid_state(Ee, d, t*cubic)[1])**2
       for s in (-1, 1) for t in (-1, 1)]

# Neglected effect: transition moment linear in the coordinate
eta = 0.10
moment_weight = []
for sign in (-1, 1):
    moment = 1 + sign*eta*(grid - d)/d
    amp = psi_g @ (moment*psi_e)
    ratio = amp/(psi_g @ psi_e)
    assert abs(ratio - (1 - sign*eta*Eg/(Eg + Ee))) < 1e-8
    moment_weight.append(amp**2/(psi_e**2 @ moment**2))

# Neglected effect: cubic photon-energy factor in the emission rate
m = np.arange(26)
assert p_emit[26:].sum() < 1e-10
photon = (E_zpl - m*Eg)**3
W_rate = p_emit[0]*E_zpl**3/(p_emit[:26] @ photon)


# Neglected effect: temperature
def thermal_weights(overlaps, ee, temperature):
    kt = const.k*temperature/meV
    n = np.arange(50)
    pop = np.exp(-n*ee/kt)
    pop /= pop.sum()
    diagonal = np.diag(overlaps)[:50]**2
    return pop[0]*diagonal[0], pop @ diagonal


temperatures = (300.0, 448.0)
thermal = [thermal_weights(U, Ee, t) for t in temperatures]
U_equal = excited_in_ground_basis(Eg, Eg, d)[1]
for t in temperatures:
    nb = 1/np.expm1(Eg*meV/(const.k*t))
    z = 2*Sg*np.sqrt(nb*(nb + 1))
    known = np.exp(-Sg*(2*nb + 1) + z)*ive(0, z)
    assert abs(thermal_weights(U_equal, Eg, t)[1] - known) < 1e-7

# Neglected effect: two modes with the same total displacement and
# the same ground relaxation energy as the effective mode; the excited
# relaxation energy is also the same without rotation, but not with it
modes = np.array([20.0, 80.0])
share = (modes[1]**2 - Eg**2)/(modes[1]**2 - modes[0]**2)
d2 = d*np.sqrt(np.array([share, 1 - share]))
assert abs(0.5*np.sum(modes**2*d2**2) - relax_si) < 1e-8
A = np.diag(modes)
B = np.diag(modes*Ee/Eg)
angle = 10.0
c, s = np.cos(np.radians(angle)), np.sin(np.radians(angle))
R = np.array([[c, -s], [s, c]])
W_two = many_mode_formula(A, B, d2)
W_mixed = many_mode_formula(A, R @ B @ R.T, d2)
W_rotation = many_mode_formula(A, R @ A @ R.T, np.zeros(2))
assert W_two > W
assert W_rotation < 1

# Two-dimensional quadrature in explicitly rotated normal coordinates
line = np.linspace(-2.3, 2.3, 461)
X, Y = np.meshgrid(line, line, indexing="ij")


def overlap_2d(freq_e, shift):
    g = np.exp(-0.5*(modes[0]*X**2 + modes[1]*Y**2))
    dx, dy = X - shift[0], Y - shift[1]
    u, v = c*dx + s*dy, -s*dx + c*dy
    e = np.exp(-0.5*(freq_e[0]*u**2 + freq_e[1]*v**2))
    return np.sum(g*e)**2/(np.sum(g*g)*np.sum(e*e))


assert abs(overlap_2d(np.diag(B), d2) - W_mixed) < 1e-8
assert abs(overlap_2d(modes, np.zeros(2)) - W_rotation) < 1e-8

# Numbers for the text
print(f"Ground phonon energy: {Eg:.1f} meV")
print(f"Excited phonon energy: {Ee:.1f} meV")
print(f"Displacement: {DQ:.2f} amu^1/2 Angstrom")
print(f"hbar^2/(amu Angstrom^2): {K:.5f} meV")
print(f"Huang-Rhys factor, ground S_g: {Sg:.4f} (no unit)")
print(f"Huang-Rhys factor, excited S_e: {Se:.4f} (no unit)")
print(f"Ground relaxation energy: {relax_si:.2f} meV")
print(f"Excited relaxation energy: {Se*Ee:.2f} meV")
print(f"Log frequency ratio delta: {delta:.5f} (no unit)")
print(f"Ground width: {width_g*np.sqrt(K):.5f} amu^1/2 Angstrom")
print(f"Excited width: {width_e*np.sqrt(K):.5f} amu^1/2 Angstrom")
print(f"Overlap centre: {centre*np.sqrt(K):.4f} amu^1/2 Angstrom")
print(f"Zero-point shift of line: {zero_shift:.3f} meV")
print(f"Exponent 2 S_g S_e/(S_g+S_e): {2*Sg*Se/(Sg+Se):.4f} (no unit)")
print(f"Exponential factor: {W/W0:.5f} (fraction)")
print(f"Prefactor = weight at D=0: {W0:.6f} (fraction)")
print(f"Loss at D=0: {100*(1-W0):.4f} %")
print(f"Leading estimate delta^2/8: {100*delta**2/8:.4f} %")
print(f"Two-phonon weight at D=0: {100*p_zero[2]:.4f} %")
print(f"Four-phonon weight at D=0: {100*p_zero[4]:.6f} %")
print(f"Zero-phonon weight W: {100*W:.3f} %")
print(f"Diagonalized zero-phonon weight: {100*p_emit[0]:.3f} %")
print(f"Equal-frequency weight exp(-S_g): {100*np.exp(-Sg):.3f} %")
print(f"Mean emitted phonon number: {mean_n:.4f} (no unit)")
print(f"Largest formula-diagonalization error: {max_error:.1e} (fraction)")
for ratio in (1.5, 2.0, 4.0):
    loss = 1 - weight_formula(1, ratio, 0)
    print(f"Loss at D=0, frequency ratio {ratio:.1f}: {100*loss:.3f} %")
print(f"Loss at D=0, 30 modes of example ratio: {100*(1-W0**30):.2f} %")
for t, (zero_zero, same_n) in zip(temperatures, thermal):
    print(f"{t:.0f} K, 0-0 line only: {100*zero_zero:.3f} %")
    print(f"{t:.0f} K, all n-n lines: {100*same_n:.3f} %")
print(f"Spacing of successive n-n lines: {Ee-Eg:.1f} meV")
print(f"Cubic force-constant change over D: {100*cubic:.0f} %")
print(f"Anharmonic W, lowest: {100*min(anh):.3f} %")
print(f"Anharmonic W, highest: {100*max(anh):.3f} %")
print(f"Transition-moment change over D: {100*eta:.0f} %")
print(f"W, moment falling toward excited side: {100*moment_weight[0]:.3f} %")
print(f"W, moment rising toward excited side: {100*moment_weight[1]:.3f} %")
print(f"Zero-phonon photon energy: {E_zpl/1000:.2f} eV")
print(f"W as share of photon emission rate: {100*W_rate:.3f} %")
print(f"Two-mode ground energies: {modes[0]:.0f}, {modes[1]:.0f} meV")
print(f"Share of D^2 in lower mode: {100*share:.1f} %")
print(f"W with two modes: {100*W_two:.3f} %")
print(f"Mode rotation angle: {angle:.0f} degrees")
print(f"W with two rotated modes: {100*W_mixed:.3f} %")
print(f"Loss from rotation alone, D=0: {100*(1-W_rotation):.3f} %")
for factor in (0.95, 1.05):
    value = weight_formula(Eg, Ee, factor*d)
    print(f"W with displacement times {factor:.2f}: {100*value:.3f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Ground phonon energy: 40.0 meV
Excited phonon energy: 35.0 meV
Displacement: 0.70 amu^1/2 Angstrom
hbar^2/(amu Angstrom^2): 4.18016 meV
Huang-Rhys factor, ground S_g: 2.3444 (no unit)
Huang-Rhys factor, excited S_e: 2.0514 (no unit)
Ground relaxation energy: 93.78 meV
Excited relaxation energy: 71.80 meV
Log frequency ratio delta: -0.13353 (no unit)
Ground width: 0.22859 amu^1/2 Angstrom
Excited width: 0.24437 amu^1/2 Angstrom
Overlap centre: 0.3267 amu^1/2 Angstrom
Zero-point shift of line: -2.500 meV
Exponent 2 S_g S_e/(S_g+S_e): 2.1881 (no unit)
Exponential factor: 0.11213 (fraction)
Prefactor = weight at D=0: 0.997775 (fraction)
Loss at D=0: 0.2225 %
Leading estimate delta^2/8: 0.2229 %
Two-phonon weight at D=0: 0.2217 %
Four-phonon weight at D=0: 0.000739 %
Zero-phonon weight W: 11.188 %
Diagonalized zero-phonon weight: 11.188 %
Equal-frequency weight exp(-S_g): 9.590 %
Mean emitted phonon number: 2.3489 (no unit)
Largest formula-diagonalization error: 1.2e-15 (fraction)
Loss at D=0, frequency ratio 1.5: 2.020 %
Loss at D=0, frequency ratio 2.0: 5.719 %
Loss at D=0, frequency ratio 4.0: 20.000 %
Loss at D=0, 30 modes of example ratio: 6.46 %
300 K, 0-0 line only: 8.299 %
300 K, all n-n lines: 11.856 %
448 K, 0-0 line only: 6.669 %
448 K, all n-n lines: 11.625 %
Spacing of successive n-n lines: -5.0 meV
Cubic force-constant change over D: 10 %
Anharmonic W, lowest: 10.516 %
Anharmonic W, highest: 11.908 %
Transition-moment change over D: 10 %
W, moment falling toward excited side: 12.398 %
W, moment rising toward excited side: 10.014 %
Zero-phonon photon energy: 1.10 eV
W as share of photon emission rate: 14.443 %
Two-mode ground energies: 20, 80 meV
Share of D^2 in lower mode: 80.0 %
W with two modes: 17.292 %
Mode rotation angle: 10 degrees
W with two rotated modes: 21.475 %
Loss from rotation alone, D=0: 1.668 %
W with displacement times 0.95: 13.848 %
W with displacement times 1.05: 8.940 %
ALL CHECKS PASSED
```
